# Filtering the Nuclear Force in Quantum Monte Carlo: Bias and Variance: verification in Python

```python
"""
Filtered Hellmann-Feynman force estimator, tested on the H2+ ground state.

Result under test: the electronic force on nucleus A (charge 1) is the integral
of f(r), the angular integral of density*cos(theta).  Inside radius R, a fit
f ~ sum_{k=1..M} a_k r^k with weight r^m is the same as multiplying the bare
kernel cos(theta)/r^2 by G(r/R), G(x) = sum_k c_k x^(k+m).
Bias ~ a_(M+1) B R^(M+2); variance ~ (4 pi/3) rho(0) (1+V)/R, where
V = integral_0^1 G^2/x^2 dx; m=2 minimizes V and gives V = M(M+4)/4.
D: bond length; rho(0): density at A; positive force on A points to nucleus B.
All lengths are in bohr and forces in hartree/bohr unless labelled otherwise.
"""
from math import factorial as fac, pi, sqrt
import numpy as np
import sympy as sp
from numpy.polynomial import Chebyshev, Polynomial
from numpy.polynomial.laguerre import lagvander, lagval
from numpy.polynomial.legendre import leggauss, legvander, legval
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import roots_laguerre


def coefficient(M, m, k):
    top = (-1)**(k - 1) * fac(m + M) * fac(m + M + k + 1)
    low = (fac(m) * fac(M + 1) * fac(m + k + 1) * (m + k)
           * fac(k - 1) * fac(M - k))
    return sp.Rational(top, low)


def bias_constant(M, m):
    top = (-1)**(M + 1) * fac(m + M) * fac(m + M + 2)
    return sp.Rational(top, fac(m) * (M + 1) * (M + 2) * fac(2*M + m + 2))


def inner_variance(M, m):
    c = [coefficient(M, m, k) for k in range(1, M + 1)]
    return sum(c[i] * c[j] / sp.Integer(2*m + i + j + 1)
               for i in range(M) for j in range(M))


# Exact rational algebra: normal equations, bias moment, optimal weight.
for M in range(1, 5):
    rhs = sp.Matrix([sp.Rational(1, k + 1) for k in range(1, M + 1)])
    for m in range(4):
        S = sp.Matrix(M, M, lambda i, j: sp.Rational(1, m + i + j + 3))
        solved = S.LUsolve(rhs)
        assert all(solved[k - 1] == coefficient(M, m, k)
                   for k in range(1, M + 1))
        moment = sum(solved[k - 1] / sp.Integer(M + m + k + 2)
                     for k in range(1, M + 1)) - sp.Rational(1, M + 2)
        assert moment == bias_constant(M, m)
    P = M + 4
    Q = sp.Matrix(P, P, lambda i, j: sp.Rational(1, i + j + 1))
    C = sp.Matrix(M, P, lambda i, j: sp.Rational(1, i + j + 3))
    minimum = (rhs.T * (C * Q.inv() * C.T).inv() * rhs)[0]
    assert minimum == inner_variance(M, 2) == sp.Rational(M * (M + 4), 4)

# H2+ in spheroidal coordinates: lam=(ra+rb)/D, mu=(ra-rb)/D.
NL, NM = 24, 12
x_lag, w_lag = roots_laguerre(60)
L = lagvander(x_lag, NL - 1)
dL = -(np.cumsum(L, axis=1) - L) - L / 2
x_leg, w_leg = leggauss(60)
orders = np.arange(0, 2 * NM, 2)
PM = legvander(x_leg, 2 * NM - 1)[:, orders] * np.sqrt(orders + 0.5)
MU2 = PM.T @ ((w_leg * x_leg**2)[:, None] * PM)


def separated(p, D):
    t = x_lag / (2 * p)
    lam = 1 + t
    H = dL.T @ ((w_lag * t * (t + 2) * 4 * p**2)[:, None] * dL)
    H += L.T @ ((w_lag * (p**2 * lam**2 - 2 * D * lam))[:, None] * L)
    e1, v1 = np.linalg.eigh(H)
    e2, v2 = np.linalg.eigh(np.diag(orders * (orders + 1.0)) - p**2 * MU2)
    return e1[0] + e2[0], v1[:, 0], v2[:, 0]


def solve(D):
    p = brentq(lambda q: separated(q, D)[0], 0.5 * D, D, xtol=1e-14)
    _, v1, v2 = separated(p, D)
    return -2 * p**2 / D**2, p, v1, v2


D = 1.5
energy, p, v_lam, v_mu = solve(D)
mean_lam2 = np.sum(w_lag * (L @ v_lam)**2 * (1 + x_lag / (2 * p))**2)
norm = 2 * pi * (D / 2)**3 * (mean_lam2 - v_mu @ MU2 @ v_mu)
leg_coef = np.zeros(2 * NM)
leg_coef[orders] = v_mu * np.sqrt(orders + 0.5)


def lam_part(lam):
    x = 2 * p * (lam - 1)
    return sqrt(2 * p) * np.exp(-x / 2) * lagval(x, v_lam)


def density(ra, rb):
    return (lam_part((ra + rb) / D)
            * legval((ra - rb) / D, leg_coef))**2 / norm


u_ang, w_ang = leggauss(40)


def shell(r):
    """Angular integrals of rho*cos and rho*cos^2, using rb as variable."""
    r = np.atleast_1d(r)[:, None]
    small, big = np.minimum(r, D), np.maximum(r, D)
    rb = big + small * u_ang
    cos = small * (1 - u_ang**2) / (2 * big) - u_ang
    weight = 2 * pi * density(r, rb) * w_ang * rb / big
    return (weight * cos).sum(axis=1), (weight * cos**2).sum(axis=1)


def panel(a, b):
    return a + (b - a) * (x_leg + 1) / 2, w_leg * (b - a) / 2


force, far_second = 0.0, 0.0
for a, b in ((0, D), (D, D + 5), (D + 5, D + 25)):
    r, w = panel(a, b)
    f, q = shell(r)
    force += w @ f
    if a > 0:
        far_second += w @ (q / r**2)

h = 0.01
E = {j: solve(D + j * h)[0] for j in (-2, -1, 1, 2)}
slope = (8 * (E[1] - E[-1]) - (E[2] - E[-2])) / (12 * h)
assert abs(force - slope) < 1e-7

rho0 = float(density(0.0, D))
taylor = Chebyshev.interpolate(lambda r: shell(r)[0] / r, 12,
                               domain=[0, 0.4]).convert(kind=Polynomial).coef
assert abs(taylor[1] / taylor[0] + 1.5) < 1e-4


def filter_G(x, M, m=2):
    return sum(float(coefficient(M, m, k)) * x**(k + m)
               for k in range(1, M + 1))


def outer_second(R):
    t, w = panel(np.log(R), np.log(D))
    r = np.exp(t)
    return w @ (shell(r)[1] / r) + far_second


def bias_variance(R, M):
    r, w = panel(0, R)
    f, q = shell(r)
    G = filter_G(r / R, M)
    bias = w @ ((G - 1) * f)
    second = w @ (q * G**2 / r**2) + outer_second(R)
    return bias, second - (force + bias)**2


# An actual weighted fit of f must give the same inner force as the filter.
R_fit = 0.8
r, w = panel(0, R_fit)
f = shell(r)[0]
for M in (1, 2, 3):
    for m in (0, 2):
        root = np.sqrt(w * (r / R_fit)**m)
        A = np.stack([(r / R_fit)**k for k in range(1, M + 1)], axis=1)
        fit = np.linalg.lstsq(A * root[:, None], f * root, rcond=None)[0]
        fitted = R_fit * sum(fit[k - 1] / (k + 1) for k in range(1, M + 1))
        assert abs(fitted - w @ (filter_G(r / R_fit, M, m) * f)) < 1e-11

# Small-radius laws against quadrature with the molecular density.
eps = 1e-4
assert abs(eps * outer_second(eps) / (4 * pi * rho0 / 3) - 1) < 0.01
for M in (1, 2, 3):
    lead = taylor[M] * float(bias_constant(M, 2))
    ratio = [bias_variance(R, M)[0] / (lead * R**(M + 2))
             for R in (0.04, 0.02)]
    assert abs(2 * ratio[1] - ratio[0] - 1) < 0.01
    law = 4 * pi * rho0 / 3 * (M + 2)**2 / 4
    assert abs(eps * bias_variance(eps, M)[1] / law - 1) < 0.01


def optimal_law(M, N):
    b = taylor[M] * float(bias_constant(M, 2))
    A = 4 * pi * rho0 / 3 * (M + 2)**2 / 4
    return (A / ((2*M + 4) * b**2 * N))**(1 / (2*M + 5))


def log_mse(log_R, M, N):
    b, v = bias_variance(np.exp(log_R), M)
    return np.log(b**2 + v / N)


N_huge = 1e14
best = minimize_scalar(log_mse, bounds=(np.log(0.005), np.log(0.2)),
                       args=(1, N_huge), method="bounded")
R_huge = np.exp(best.x)
assert abs(R_huge / optimal_law(1, N_huge) - 1) < 0.03

hartree = physical_constants["Hartree energy in eV"][0]
bohr = physical_constants["Bohr radius"][0] * 1e10
net = force - 1 / D**2
print(f"H2+ bond length D = {D:.2f} bohr")
print(f"electronic energy = {energy:.8f} hartree")
print(f"electronic force from density = {force:.8f} hartree/bohr")
print(f"electronic force from dE/dD = {slope:.8f} hartree/bohr")
print(f"net force on A toward B = {net:.6f} hartree/bohr"
      f" = {net * hartree / bohr:.4f} eV/angstrom")
print(f"density at A = {rho0:.6f} bohr^-3")
print("Taylor a1..a4 of f (atomic units) =",
      " ".join(f"{a:.5f}" for a in taylor[:4]))
print(f"a2/a1 = {taylor[1] / taylor[0]:.6f} bohr^-1")
for M in (1, 2, 3):
    print(f"M={M}, m=2: c_k =",
          ", ".join(str(coefficient(M, 2, k)) for k in range(1, M + 1)),
          f"; B = {bias_constant(M, 2)}; 1+V = {1 + inner_variance(M, 2)}")
for m in range(5):
    print(f"M=2, m={m}: B = {float(bias_constant(2, m)):.6f},"
          f" 1+V = {float(1 + inner_variance(2, m)):.4f} (no unit)")

print("Quadrature, m=2: R (bohr), M, bias (hartree/bohr),"
      " one-sample sigma (hartree/bohr)")
for R in (0.1, 0.3, 0.6, 1.0):
    for M in (1, 2, 3):
        b, v = bias_variance(R, M)
        print(f"  {R:.1f}  {M}  {b: .3e}  {sqrt(v):.4f}")
r, w = panel(0, 0.3)
print(f"bias if r<0.3 bohr is discarded = {-(w @ shell(r)[0]):.5f}"
      " hartree/bohr")

N = 10**6
radii = np.linspace(0.05, 1.40, 136)
print(f"Best R on grid {radii[0]:.2f} to {radii[-1]:.2f} bohr, N = {N}"
      " (errors in hartree/bohr)")
for M in (1, 2, 3):
    data = np.array([bias_variance(R, M) for R in radii])
    mse = data[:, 0]**2 + data[:, 1] / N
    i = np.argmin(mse)
    cross = np.where(data[:-1, 0] * data[1:, 0] < 0)[0]
    zero = f"{radii[cross[0]]:.2f} bohr" if len(cross) else "none"
    print(f"  M={M}: R={radii[i]:.2f} bohr, bias={data[i, 0]:.2e},"
          f" stat={sqrt(data[i, 1] / N):.2e}, rms={sqrt(mse[i]):.2e},"
          f" bias zero: {zero}")
print(f"small-R law for M=1, N={N}: R = {optimal_law(1, N):.3f} bohr")
print(f"M=1, N={N_huge:.0e}: R numeric = {R_huge:.5f} bohr,"
      f" law = {optimal_law(1, N_huge):.5f} bohr")

# Independent samples drawn directly from the molecular density.
rng = np.random.default_rng(7)
tries, samples = 3_000_000, 2_000_000


def draw(grid, pdf):
    cdf = np.r_[0, np.cumsum((pdf[1:] + pdf[:-1]) * np.diff(grid) / 2)]
    return np.interp(rng.random(tries), cdf / cdf[-1], grid)


grid = np.linspace(1, 19, 40001)
lam = draw(grid, (lam_part(grid) * grid)**2)
grid = np.linspace(-1, 1, 40001)
mu = draw(grid, legval(grid, leg_coef)**2)
keep = rng.random(tries) < 1 - (mu / lam)**2
lam, mu = lam[keep][:samples], mu[keep][:samples]
assert len(lam) == samples
ra = D / 2 * (lam + mu)
bare = (1 + lam * mu) / (lam + mu) / ra**2
print(f"Monte Carlo with {samples} samples, m=2 (hartree/bohr)")
for R, M in ((0.3, 1), (0.3, 2), (1.0, 1), (1.0, 2)):
    value = bare * np.where(ra < R, filter_G(ra / R, M), 1.0)
    b, v = bias_variance(R, M)
    error = sqrt(v / samples)
    assert abs(value.mean() - force - b) < 4.5 * error
    assert abs(value.var() / v - 1) < 0.02
    print(f"  R={R:.1f} bohr, M={M}: mean={value.mean():.5f}"
          f" +- {error:.5f}, predicted={force + b:.5f},"
          f" sigma={value.std():.4f}")
cut = 100.0
count = int(np.sum(np.abs(bare) > cut))
expected = samples * rho0 * (8*pi/15 * cut**-1.5 - 2*pi/3 * cut**-2)
assert abs(count / expected - 1) < 0.15
print(f"bare samples above {cut:.0f} hartree/bohr: {count},"
      f" predicted {expected:.1f}")
print(f"bare: largest |sample| = {np.abs(bare).max():.1f},"
      f" apparent sigma = {bare.std():.3f} hartree/bohr")
print("success")
```

Printed output:

```
H2+ bond length D = 1.50 bohr
electronic energy = -1.24898987 hartree
electronic force from density = 0.34134689 hartree/bohr
electronic force from dE/dD = 0.34134689 hartree/bohr
net force on A toward B = -0.103098 hartree/bohr = -5.3015 eV/angstrom
density at A = 0.278931 bohr^-3
Taylor a1..a4 of f (atomic units) = 0.92496 -1.38745 1.01125 -0.37828
a2/a1 = -1.500002 bohr^-1
M=1, m=2: c_k = 5/2 ; B = 1/12; 1+V = 9/4
M=2, m=2: c_k = 20, -21 ; B = -1/56; 1+V = 4
M=3, m=2: c_k = 175/2, -210, 126 ; B = 1/240; 1+V = 25/4
M=2, m=0: B = -0.005556, 1+V = 7.3704 (no unit)
M=2, m=1: B = -0.011905, 1+V = 4.3333 (no unit)
M=2, m=2: B = -0.017857, 1+V = 4.0000 (no unit)
M=2, m=3: B = -0.023148, 1+V = 4.1975 (no unit)
M=2, m=4: B = -0.027778, 1+V = 4.7172 (no unit)
Quadrature, m=2: R (bohr), M, bias (hartree/bohr), one-sample sigma (hartree/bohr)
  0.1  1  -1.052e-04  4.3804
  0.1  2  -1.680e-06  6.1603
  0.1  3  -1.575e-08  7.9291
  0.3  1  -2.347e-03  2.0340
  0.3  2  -1.162e-04  3.0657
  0.3  3  -3.638e-06  4.1061
  0.6  1  -1.409e-02  1.0956
  0.6  2  -1.433e-03  1.7985
  0.6  3  -1.004e-04  2.5317
  1.0  1  -4.510e-02  0.6180
  1.0  2  -7.599e-03  1.1197
  1.0  3  -9.949e-04  1.6709
bias if r<0.3 bohr is discarded = -0.03100 hartree/bohr
Best R on grid 0.05 to 1.40 bohr, N = 1000000 (errors in hartree/bohr)
  M=1: R=0.24 bohr, bias=-1.27e-03, stat=2.42e-03, rms=2.73e-03, bias zero: none
  M=2: R=0.53 bohr, bias=-9.29e-04, stat=1.99e-03, rms=2.20e-03, bias zero: none
  M=3: R=0.95 bohr, bias=-7.97e-04, stat=1.75e-03, rms=1.92e-03, bias zero: none
small-R law for M=1, N=1000000: R = 0.229 bohr
M=1, N=1e+14: R numeric = 0.01651 bohr, law = 0.01646 bohr
Monte Carlo with 2000000 samples, m=2 (hartree/bohr)
  R=0.3 bohr, M=1: mean=0.34128 +- 0.00144, predicted=0.33900, sigma=2.0388
  R=0.3 bohr, M=2: mean=0.34365 +- 0.00217, predicted=0.34123, sigma=3.0851
  R=1.0 bohr, M=1: mean=0.29631 +- 0.00044, predicted=0.29625, sigma=0.6176
  R=1.0 bohr, M=2: mean=0.33412 +- 0.00079, predicted=0.33375, sigma=1.1202
bare samples above 100 hartree/bohr: 814, predicted 817.9
bare: largest |sample| = 8151.2, apparent sigma = 11.632 hartree/bohr
success
```
